# What first-order ellipsometry can tell about a thin contaminant film: verification in Python

```python
"""Thin-film ellipsometry: what a contaminant film reveals at first order in thickness.

Result under test (time factor exp(-i w t), Im eps >= 0):
    delta ln(rho) = i K J + O(d^2),   rho = r_p/r_s = tan(Psi) exp(i Delta)
    J = d (ef - ea)(es - ef)/ef
    K = 2 k qa kap2 es / [(es - ea)(ea es - kap2 (ea + es))]
d: film thickness (nm); ea, ef, es: permittivities of ambient, film, substrate;
k = 2 pi/wavelength; kap2 = ea sin^2(angle); qa = sqrt(ea - kap2).
J is the only film quantity at first order. It cannot give both d and an unknown
complex ef. Knowing the absorption of the film can separate d from the real part of
ef; if the film is known to be lossless, this also needs an absorbing substrate.
The reference side is exact layer optics; r_p is the magnetic-field ratio.
"""
import numpy as np
from scipy.integrate import solve_ivp

WAVELENGTH = 633.0
K0 = 2 * np.pi / WAVELENGTH
ANGLE = 70.0
COPPER = -12 + 1.7j       # rough typical value in the red
GLASSY = 2.25 + 0j        # round value, lossless substrate
NOISE = 0.02              # degrees, in Psi and in Delta


def coefficients(pol, eps_t, eps_z, kap2):
    """F' = i k a G, G' = i k b F for the tangential fields F and G."""
    if pol == "s":
        return 1.0 + 0j, eps_t - kap2 + 0j
    return eps_t + 0j, 1 - kap2 / eps_z + 0j


def reflect(pol, angle, layers, es, ea=1.0):
    """Exact amplitude reflection; layers from top down: (d, eps_t, eps_z)."""
    kap2 = ea * np.sin(np.radians(angle))**2
    a, b = coefficients(pol, es, es, kap2)
    field = np.array([1.0, np.sqrt(a * b) / a])
    for d, eps_t, eps_z in reversed(layers):
        a, b = coefficients(pol, eps_t, eps_z, kap2)
        q = np.sqrt(a * b)
        c, s = np.cos(K0 * d * q), np.sin(K0 * d * q) / q
        field = np.array([[c, -1j * s * a], [-1j * s * b, c]]) @ field
    a, b = coefficients(pol, ea, ea, kap2)
    ya = np.sqrt(a * b) / a
    y = field[1] / field[0]
    return (ya - y) / (ya + y)


def rho(angle, layers, es, ea=1.0):
    return reflect("p", angle, layers, es, ea) / reflect("s", angle, layers, es, ea)


def log_signal(d, ef, es, angle=ANGLE, ea=1.0):
    return np.log(rho(angle, [(d, ef, ef)], es, ea) / rho(angle, [], es, ea))


def combination(d, ef, es, ea=1.0):
    return d * (ef - ea) * (es - ef) / ef


def prefactor(es, angle=ANGLE, ea=1.0):
    kap2 = ea * np.sin(np.radians(angle))**2
    den = (es - ea) * (ea * es - kap2 * (ea + es))
    return 2 * K0 * np.sqrt(ea - kap2) * kap2 * es / den


def to_degrees(x, es, angle=ANGLE):
    """Changes of Psi and Delta (degrees) for a change x of ln(rho)."""
    t0 = abs(rho(angle, [], es))
    psi = np.arctan(t0 * np.exp(np.real(x))) - np.arctan(t0)
    return np.degrees(np.array([psi, np.imag(x)]))


def jacobian(func, d, ef):
    """Central differences of a two-component function of (d, ef)."""
    hd, he = 1e-3 * d, 1e-3 * ef
    return np.column_stack([(func(d + hd, ef) - func(d - hd, ef)) / (2 * hd),
                            (func(d, ef + he) - func(d, ef - he)) / (2 * he)])


# --- exact solver against the Airy sum and against the Riccati equations
d_thick, ef_test = 50.0, 3 + 1j
kap2 = np.sin(np.radians(ANGLE))**2
q0, q1, q2 = (np.sqrt(e - kap2 + 0j) for e in (1.0, ef_test, COPPER))
phase = np.exp(2j * K0 * d_thick * q1)
for pol in "sp":
    if pol == "s":
        r01, r12 = (q0 - q1) / (q0 + q1), (q1 - q2) / (q1 + q2)
        start, ya = q2, q0
        def slope(z, y):
            return 1j * K0 * (ef_test - kap2 - y**2)
    else:
        r01 = (ef_test * q0 - q1) / (ef_test * q0 + q1)
        r12 = (COPPER * q1 - ef_test * q2) / (COPPER * q1 + ef_test * q2)
        start, ya = q2 / COPPER, q0
        def slope(z, y):
            return 1j * K0 * (1 - kap2 / ef_test - ef_test * y**2)
    exact = reflect(pol, ANGLE, [(d_thick, ef_test, ef_test)], COPPER)
    airy = (r01 + r12 * phase) / (1 + r01 * r12 * phase)
    y0 = solve_ivp(slope, (d_thick, 0), [complex(start)], rtol=1e-10, atol=1e-12).y[0, -1]
    assert abs(exact - airy) < 1e-11
    assert abs(exact - (ya - y0) / (ya + y0)) < 1e-7

# --- first-order formulas against derivatives of the exact optics
worst = 0.0
h = 1e-3
for ea, es, ef in [(1.0, COPPER, 3 + 1j), (1.77, GLASSY, 3.0), (1.0, 15 + 0.2j, 2.25),
                   (1.0, GLASSY, 2 + 0.5j)]:
    for angle in (30.0, 60.0, 70.0, 80.0):
        slopes = {}
        for pol in "sp":
            up = reflect(pol, angle, [(h, ef, ef)], es, ea)
            down = reflect(pol, angle, [(-h, ef, ef)], es, ea)
            slopes[pol] = np.log(up / down) / (2 * h)
        kap2 = ea * np.sin(np.radians(angle))**2
        s_rule = 2j * K0 * np.sqrt(ea - kap2) * (es - ef) / (es - ea)
        p_rule = (s_rule * ea * (ef * es - kap2 * (ef + es))
                  / (ef * (ea * es - kap2 * (ea + es))))
        full = 1j * prefactor(es, angle, ea) * combination(1.0, ef, es, ea)
        errors = [abs(slopes["s"] / s_rule - 1), abs(slopes["p"] / p_rule - 1),
                  abs((slopes["p"] - slopes["s"]) / full - 1)]
        worst = max(worst, *errors)
assert worst < 1e-5

# --- Brewster angle of the lossless substrate: rho itself stays regular
brewster = np.degrees(np.arctan(np.sqrt(GLASSY.real)))
kap2 = np.sin(np.radians(brewster))**2
qa, qs = np.sqrt(1 - kap2), np.sqrt(GLASSY - kap2)
rule = (-2j * K0 * qa * kap2 * GLASSY * (qa + qs)**2
        / ((GLASSY - 1) * (GLASSY * qa + qs)**2) * combination(1.0, 3.0, GLASSY))
numeric = (rho(brewster, [(h, 3.0, 3.0)], GLASSY)
           - rho(brewster, [(-h, 3.0, 3.0)], GLASSY)) / (2 * h)
assert abs(numeric / rule - 1) < 1e-5

# --- absorbing film on copper: other films with the same J
d_true, ef_true = 1.0, 3 + 1j
j_true = combination(d_true, ef_true, COPPER)
family = []
for d in (0.9, 1.0, 1.5, 2.0):
    roots = np.roots([1, -(1 + COPPER - j_true / d), COPPER])
    family.append((d, roots[np.argmax(roots.real)]))
assert all(ef.imag > 0 for d, ef in family)
assert abs(family[1][1] - ef_true) < 1e-10
twin = COPPER / ef_true

# --- lossless film on lossless substrate: other films with the same J
j_glassy = combination(2.0, 3.0, GLASSY).real
glassy_family = [(j_glassy / combination(1.0, e, GLASSY).real, e) for e in (3.0, 4.0, 2.5)]


def spread_ratio(film_a, film_b, es, angle):
    """Growth of the signal difference when both thicknesses are doubled."""
    gaps = [abs(log_signal(s * film_a[0], film_a[1], es, angle)
                - log_signal(s * film_b[0], film_b[1], es, angle)) for s in (0.01, 0.02)]
    return gaps[1] / gaps[0]


ratios = []
for angle in (45.0, 70.0, 80.0):
    for film in (family[0], family[2], family[3], (d_true, twin)):
        ratios.append(spread_ratio(film, (d_true, ef_true), COPPER, angle))
    for film in glassy_family[1:]:
        ratios.append(spread_ratio(film, glassy_family[0], GLASSY, angle))
control = spread_ratio((1.5, ef_true), (d_true, ef_true), COPPER, ANGLE)
assert max(abs(r - 4) for r in ratios) < 0.12
assert abs(control - 2) < 0.06

# --- exception: film known to be lossless, absorbing substrate
ef_clear = 2.25


def invert_clear(x, es):
    j = x / (1j * prefactor(es))
    ef = es.real - es.imag * j.real / j.imag
    return j.imag / es.imag * ef / (ef - 1), ef


d_small, ef_small = invert_clear(log_signal(1e-3, ef_clear, COPPER), COPPER)
assert abs(d_small / 1e-3 - 1) < 0.02 and abs(ef_small / ef_clear - 1) < 0.02
d_bias, ef_bias = invert_clear(log_signal(1.0, ef_clear, COPPER), COPPER)


def determinant(d, es):
    def parts(t, e):
        x = log_signal(t, e, es)
        return np.array([x.real, x.imag])
    return np.linalg.det(jacobian(parts, d, ef_clear if es == COPPER else 3.0))


det_rule = abs(prefactor(COPPER))**2 * 1e-3 * (1 - 1 / ef_clear)**2 * COPPER.imag
assert abs(determinant(1e-3, COPPER) / det_rule - 1) < 0.01
growth_copper = determinant(2e-3, COPPER) / determinant(1e-3, COPPER)
growth_glassy = determinant(0.4, GLASSY) / determinant(0.2, GLASSY)
assert abs(growth_copper - 2) < 0.02
assert abs(growth_glassy - 4) < 0.05


def uncertainties(func):
    inverse = np.linalg.inv(jacobian(func, 1.0, ef_clear))
    return NOISE * np.sqrt((inverse**2).sum(axis=1))


sig_exact = uncertainties(lambda d, e: to_degrees(log_signal(d, e, COPPER), COPPER))
sig_first = uncertainties(lambda d, e: to_degrees(
    1j * prefactor(COPPER) * combination(d, e, COPPER), COPPER))

# --- effects left out of the model, as shifts of the 1 nm film reading
clean = rho(ANGLE, [], COPPER)
film_layer = (d_true, ef_true, ef_true)


def reading(layers, es=COPPER, angle=ANGLE):
    return to_degrees(np.log(rho(angle, layers, es) / clean), COPPER)


base = reading([film_layer])
first = to_degrees(1j * prefactor(COPPER) * j_true, COPPER)
total = 1 + COPPER
mixes = [(total + s * np.sqrt(total**2 + 32 * COPPER)) / 8 for s in (1, -1)]
rough = max(mixes, key=lambda e: e.imag)      # half copper, half vacuum, Bruggeman
assert abs((1 - rough) / (1 + 2 * rough) + (COPPER - rough) / (COPPER + 2 * rough)) < 1e-10
neglected = [
    ("second and higher order in d", base - first),
    ("film eps_z 10 % above eps_t", reading([(d_true, ef_true, 1.1 * ef_true)]) - base),
    ("unnoticed 1 nm oxide, rough eps 7", reading([film_layer, (1.0, 7.0, 7.0)]) - base),
    ("0.5 nm roughness of the copper", reading([film_layer, (0.5, rough, rough)]) - base),
    ("copper eps 1 % too large in modulus only", reading([film_layer], es=1.01 * COPPER) - base),
    ("angle wrong by 0.01 deg", reading([film_layer], angle=ANGLE + 0.01) - base),
]


def show(z, digits=3):
    z = complex(z)
    return f"{z.real:.{digits}f}{z.imag:+.{digits}f}i"


print(f"wavelength {WAVELENGTH:.0f} nm, angle {ANGLE:.0f} deg, ambient eps 1")
print(f"copper eps (rough) {show(COPPER, 1)}; lossless substrate eps {GLASSY.real:.2f}")
print(f"largest relative error of first-order slopes: {worst:.1e}")
print(f"clean copper: Psi {np.degrees(np.arctan(abs(clean))):.3f} deg, "
      f"Delta {np.degrees(np.angle(clean)):.3f} deg")
print(f"K on copper: {show(1e3 * prefactor(COPPER), 4)} in 1e-3/nm")
print(f"absorbing film: d {d_true:.1f} nm, eps {show(ef_true, 1)}, J {show(j_true)} nm")
print(f"first-order change: dPsi {first[0]:.4f} deg, dDelta {first[1]:.4f} deg")
print("films on copper with this same J, exact changes:")
for d, ef in family:
    change = to_degrees(log_signal(d, ef, COPPER), COPPER)
    print(f"  d {d:.1f} nm, eps {show(ef)}: dPsi {change[0]:.4f}, dDelta {change[1]:.4f} deg")
change = to_degrees(log_signal(d_true, twin, COPPER), COPPER)
print(f"  twin at d {d_true:.1f} nm, eps {show(twin)}: dPsi {change[0]:.4f}, "
      f"dDelta {change[1]:.4f} deg")
print(f"same-J difference on doubling d: factor {min(ratios):.3f} to {max(ratios):.3f}")
print(f"different-J difference on doubling d: factor {control:.3f}")
print(f"K on lossless substrate: {1e3 * prefactor(GLASSY).real:.4f} in 1e-3/nm")
print(f"its Brewster angle: {brewster:.2f} deg")
first_glassy = to_degrees(1j * prefactor(GLASSY) * j_glassy, GLASSY)
print(f"lossless films with J {j_glassy:.3f} nm: first-order dDelta {first_glassy[1]:.4f} deg")
for d, ef in glassy_family:
    change = to_degrees(log_signal(d, ef, GLASSY), GLASSY)
    print(f"  d {d:.3f} nm, eps {ef:.2f}: exact dPsi {change[0]:.4f}, dDelta {change[1]:.4f} deg")
print(f"clear film on copper: d 1.0 nm, eps {ef_clear:.2f}, "
      f"J {show(combination(1.0, ef_clear, COPPER))} nm")
print(f"first-order inversion, true d 0.001 nm: d {d_small:.6f} nm, eps {ef_small:.4f}")
print(f"first-order inversion, true d 1.0 nm: d {d_bias:.3f} nm, eps {ef_bias:.3f}")
print(f"assumed noise in Psi and Delta: {NOISE:.2f} deg")
print(f"linear uncertainty, first-order model: d {sig_first[0]:.2f} nm, eps {sig_first[1]:.2f}")
print(f"linear uncertainty, exact optics: d {sig_exact[0]:.2f} nm, eps {sig_exact[1]:.2f}")
print(f"determinant on doubling d: copper {growth_copper:.3f}, lossless {growth_glassy:.3f}")
print(f"exact reading of 1 nm absorbing film: dPsi {base[0]:.4f}, dDelta {base[1]:.4f} deg")
print("shifts of that reading from neglected effects:")
for name, shift in neglected:
    print(f"  {name}: dPsi {shift[0]:.4f}, dDelta {shift[1]:.4f} deg")
print("every check passed")
```

Printed output:

```
wavelength 633 nm, angle 70 deg, ambient eps 1
copper eps (rough) -12.0+1.7i; lossless substrate eps 2.25
largest relative error of first-order slopes: 2.9e-09
clean copper: Psi 43.221 deg, Delta -108.817 deg
K on copper: -2.4076-0.1834i in 1e-3/nm
absorbing film: d 1.0 nm, eps 3.0+1.0i, J -10.570-1.010i nm
first-order change: dPsi -0.1250 deg, dDelta 1.4475 deg
films on copper with this same J, exact changes:
  d 0.9 nm, eps 3.559+1.309i: dPsi -0.1242, dDelta 1.4360 deg
  d 1.0 nm, eps 3.000+1.000i: dPsi -0.1237, dDelta 1.4347 deg
  d 1.5 nm, eps 1.918+0.366i: dPsi -0.1224, dDelta 1.4307 deg
  d 2.0 nm, eps 1.588+0.203i: dPsi -0.1218, dDelta 1.4280 deg
  twin at d 1.0 nm, eps -3.430+1.710i: dPsi -0.1224, dDelta 1.4116 deg
same-J difference on doubling d: factor 3.998 to 4.001
different-J difference on doubling d: factor 2.000
K on lossless substrate: -17.4114 in 1e-3/nm
its Brewster angle: 56.31 deg
lossless films with J -1.000 nm: first-order dDelta 0.9976 deg
  d 2.000 nm, eps 3.00: exact dPsi -0.0099, dDelta 0.9969 deg
  d 0.762 nm, eps 4.00: exact dPsi -0.0044, dDelta 0.9974 deg
  d 6.667 nm, eps 2.50: exact dPsi -0.0284, dDelta 0.9925 deg
clear film on copper: d 1.0 nm, eps 2.25, J -7.917+0.944i nm
first-order inversion, true d 0.001 nm: d 0.001000 nm, eps 2.2500
first-order inversion, true d 1.0 nm: d 1.009 nm, eps 2.210
assumed noise in Psi and Delta: 0.02 deg
linear uncertainty, first-order model: d 1.87 nm, eps 4.40
linear uncertainty, exact optics: d 1.88 nm, eps 4.39
determinant on doubling d: copper 2.000, lossless 4.000
exact reading of 1 nm absorbing film: dPsi -0.1237, dDelta 1.4347 deg
shifts of that reading from neglected effects:
  second and higher order in d: dPsi 0.0013, dDelta -0.0128 deg
  film eps_z 10 % above eps_t: dPsi 0.0089, dDelta 0.0437 deg
  unnoticed 1 nm oxide, rough eps 7: dPsi 0.0163, dDelta 2.2127 deg
  0.5 nm roughness of the copper: dPsi -0.1731, dDelta 0.8234 deg
  copper eps 1 % too large in modulus only: dPsi 0.0014, dDelta -0.2482 deg
  angle wrong by 0.01 deg: dPsi -0.0003, dDelta 0.0330 deg
every check passed
```
